# Spatial resolution of optical frequency-domain reflectometry in a high-index waveguide: verification in Python

```python
"""Spatial resolution of optical frequency-domain reflectometry (OFDR).

Result under test: the untapered reflection peak has its first null at
    dz = c / (2 * n_g * dnu)
from its centre; n_g = group index, dnu = optical-frequency span of the sweep,
and distance is one-way along the waveguide. Signals are built from the
effective index n_eff(wavelength) and transformed numerically.
Internal units are SI; waveguide and laser parameters are rough model inputs.
"""
import numpy as np
from scipy.constants import c, pi
from scipy.optimize import brentq

CENTRE = 1550e-9
SPAN = 40e-9
GROUP_INDEX = 4.2
PHASE_INDEX = 2.4
SAMPLES = 2048
MM, UM = 1e-3, 1e-6


def propagation_constant(nu, group_index=GROUP_INDEX):
    """beta from an effective index that falls linearly with wavelength."""
    wavelength = c / nu
    slope = -(group_index - PHASE_INDEX) / CENTRE
    n_eff = PHASE_INDEX + slope * (wavelength - CENTRE)
    return 2 * pi * n_eff / wavelength


def frequency_grid(span):
    low, high = c / (CENTRE + span / 2), c / (CENTRE - span / 2)
    u = (np.arange(SAMPLES) + 0.5) / SAMPLES
    return low + u * (high - low), high - low


def power_profile(signal, nu, z, group_index=GROUP_INDEX, taper=None):
    """Fourier transform of the sweep signal to one-way distance z."""
    weight = np.ones(len(nu)) if taper is None else taper
    omega = 2 * pi * (nu - nu.mean())
    kernel = np.exp(2j * group_index / c * np.outer(z, omega))
    return np.abs(kernel @ (signal * weight) / weight.sum()) ** 2


def vertex(z, p, i):
    """Extremum of the parabola through three neighbouring samples."""
    curvature = p[i - 1] - 2 * p[i] + p[i + 1]
    return z[i] + 0.5 * (z[1] - z[0]) * (p[i - 1] - p[i + 1]) / curvature


def peak_position(z, p):
    return vertex(z, p, int(np.argmax(p)))


def null_position(z, p):
    i = int(np.argmax(p))
    while p[i + 1] < p[i]:
        i += 1
    return vertex(z, p, i)


def half_width(z, p):
    """Full width between the outermost half-maximum crossings."""
    half = p.max() / 2
    inside = np.flatnonzero(p >= half)
    a, b = inside[0], inside[-1]
    assert a > 0 and b < len(z) - 1
    left = z[a-1] + (half-p[a-1]) / (p[a]-p[a-1]) * (z[a]-z[a-1])
    right = z[b] + (half-p[b]) / (p[b+1]-p[b]) * (z[b+1]-z[b])
    return right - left


def quarter_peak_separation(signal, nu, z):
    """Apparent position change between first and last sweep quarters."""
    q = len(nu) // 4
    first = peak_position(z, power_profile(signal[:q], nu[:q], z))
    last = peak_position(z, power_profile(signal[-q:], nu[-q:], z))
    return abs(last - first)


offset = np.linspace(-80 * UM, 80 * UM, 2001)
nu, bandwidth = frequency_grid(SPAN)
resolution = c / (2 * GROUP_INDEX * bandwidth)
approximate = CENTRE**2 / (2 * GROUP_INDEX * SPAN)
beta = propagation_constant(nu)

# Group index by finite difference, independent of the transform.
nu0, step = c / CENTRE, 1e10
ng_numeric = c * (propagation_constant(nu0 + step)
                  - propagation_constant(nu0 - step)) / (4 * pi * step)
assert abs(ng_numeric - GROUP_INDEX) < 1e-6

# Peak and null from balanced detection of interfering fields.
# Tolerance allows for leakage from the mirror image of a real signal.
scan = []
for span, ng in ((SPAN, GROUP_INDEX), (20e-9, GROUP_INDEX),
                 (80e-9, GROUP_INDEX), (SPAN, 3.0)):
    grid, width = frequency_grid(span)
    position = 2 * MM
    returned = 0.01 * np.exp(-2j * propagation_constant(grid, ng) * position)
    detected = np.abs(1 + returned)**2 - np.abs(1 - returned)**2
    z = position + offset
    p = power_profile(detected, grid, z, ng)
    peak, null = peak_position(z, p), null_position(z, p)
    predicted = c / (2 * ng * width)
    assert abs(peak - position) < 0.005 * predicted
    assert abs((null - peak) / predicted - 1) < 0.005
    scan.append((span, ng, peak, null - peak, predicted))

# Peak shape and the cost of a Hann taper.
z1 = 1 * MM
z = z1 + offset
reflection = np.exp(-2j * beta * z1)
plain = power_profile(reflection, nu, z)
u = (np.arange(SAMPLES) + 0.5) / SAMPLES
hann = np.sin(pi * u)**2
tapered = power_profile(reflection, nu, z, taper=hann)
width_plain, width_hann = half_width(z, plain), half_width(z, tapered)
half_root = brentq(lambda x: np.sinc(x)**2 - 0.5, 0.1, 0.9)
assert abs(width_plain / resolution - 2 * half_root) < 0.002
hann_null = null_position(z, tapered) - peak_position(z, tapered)
assert abs(hann_null / resolution - 2) < 0.01


def midpoint_ratio(separation, phase):
    """Power midway between two equal reflectors over mean power at them."""
    z2 = z1 + separation
    beta_mid = propagation_constant(np.array([nu.mean()]))[0]
    adjust = 2 * beta_mid * separation + phase
    pair = reflection + np.exp(-2j * beta * z2 + 1j * adjust)
    p = power_profile(pair, nu, np.array([z1, (z1 + z2) / 2, z2]))
    return p[1] / (0.5 * (p[0] + p[2]))


in_phase = midpoint_ratio(resolution, 0)
quadrature = midpoint_ratio(resolution, pi / 2)
antiphase = midpoint_ratio(resolution, pi)
closer = midpoint_ratio(resolution / 2, pi / 2)
assert abs(in_phase - 16 / pi**2) < 1e-3
assert abs(quadrature - 8 / pi**2) < 1e-3
assert antiphase < 1e-6 and closer > 1

# Group-velocity dispersion: 1000 ps/(nm km) = 1e-3 s/m^2.
DISPERSION = 1e-3
beta2 = DISPERSION * CENTRE**2 / (2 * pi * c)
omega = 2 * pi * (nu - nu.mean())
dispersion_results = []
for distance in (1 * MM, 10 * MM):
    signal = np.exp(-2j * distance * (beta + beta2 * omega**2 / 2))
    zd = distance + offset
    spread = beta2 * distance * 2 * pi * bandwidth * c / GROUP_INDEX
    separation = quarter_peak_separation(signal, nu, zd)
    assert abs(separation / (0.75 * spread) - 1) < 0.02
    width = half_width(zd, power_profile(signal, nu, zd))
    dispersion_results.append((distance, spread, width))
assert abs(dispersion_results[0][2] / width_plain - 1) < 0.05
assert dispersion_results[1][2] > 1.5 * width_plain
dispersion_limit = resolution * GROUP_INDEX / (beta2*2*pi*bandwidth*c)

# Sweep linear in wavelength, wrongly treated as linear in frequency.
true_nu = c / (CENTRE + SPAN / 2 - u * SPAN)
wrong_signal = np.exp(-2j * propagation_constant(true_nu) * z1)
sweep_spread = 2 * z1 * SPAN / CENTRE
separation = quarter_peak_separation(wrong_signal, nu, z)
assert abs(separation / (0.75 * sweep_spread) - 1) < 0.02
sweep_width = half_width(z, power_profile(wrong_signal, nu, z))
assert sweep_width > 2 * width_plain

# A one-kelvin temperature ramp during the sweep.
THERMO_OPTIC = 2e-4
drifting_beta = beta + 2 * pi * nu / c * THERMO_OPTIC * u
drifted = power_profile(np.exp(-2j * drifting_beta * z1), nu, z)
thermal_shift = abs(peak_position(z, drifted) - peak_position(z, plain))
thermal_estimate = resolution * 2 * z1 * THERMO_OPTIC / CENTRE
assert abs(thermal_shift / thermal_estimate - 1) < 0.03

# Uniform loss changes the height but not the width.
LOSS_DB_CM = 2.0
loss_db = 2 * LOSS_DB_CM * z1 / 0.01
lossy = power_profile(reflection * 10**(-loss_db / 20), nu, z)
assert abs(half_width(z, lossy) / width_plain - 1) < 1e-9
LINEWIDTH = 1e5
delay = 2 * GROUP_INDEX * z1 / c
phase_noise = np.sqrt(2 * pi * LINEWIDTH * delay)
assert phase_noise < 0.1

print(f"Sweep start wavelength: {(CENTRE-SPAN/2)*1e9:.0f} nm")
print(f"Sweep end wavelength: {(CENTRE+SPAN/2)*1e9:.0f} nm")
print(f"Phase index (input): {PHASE_INDEX:.1f}")
print(f"Group index from finite difference: {ng_numeric:.4f}")
print(f"Optical-frequency span: {bandwidth/1e12:.4f} THz")
print(f"Resolution, exact band edges: {resolution/UM:.4f} um")
print(f"Resolution, centre-wavelength form: {approximate/UM:.4f} um")
print(f"Relative error of that form: {approximate/resolution-1:.2e}")
print(f"Round-trip delay for one resolution: {1e15/bandwidth:.1f} fs")
print(f"Wrong value without round trip: {2*resolution/UM:.2f} um")
wrong_index = resolution * GROUP_INDEX / PHASE_INDEX
print(f"Wrong value with phase index: {wrong_index/UM:.2f} um")
print("Numerical peak-to-null distances, reflector at 2 mm:")
for span, ng, peak, found, predicted in scan:
    print(f"  span {span*1e9:.0f} nm, n_g {ng:.1f}: peak {peak/MM:.5f} mm, "
          f"null {found/UM:.3f} um, formula {predicted/UM:.3f} um")
print(f"FWHM without taper: {width_plain/UM:.3f} um")
print(f"FWHM without taper / resolution: {width_plain/resolution:.4f}")
print(f"FWHM with Hann taper: {width_hann/UM:.3f} um")
print(f"Peak-to-null with Hann taper: {hann_null/UM:.3f} um")
print("Midpoint/reflector power for two equal reflectors:")
print(f"  one resolution apart, in phase: {in_phase:.4f}")
print(f"  one resolution apart, quadrature: {quadrature:.4f}")
print(f"  one resolution apart, antiphase: {antiphase:.4f}")
print(f"  half a resolution apart, quadrature: {closer:.4f}")
print(f"Dispersion magnitude (input): {DISPERSION*1e6:.0f} ps/(nm km)")
print(f"Magnitude of beta2: {beta2*1e24:.3f} ps^2/m")
for distance, spread, width in dispersion_results:
    print(f"  at {distance/MM:.0f} mm: dispersion spread {spread/UM:.2f} um, "
          f"FWHM {width/UM:.2f} um")
print(f"Distance where spread = resolution: {dispersion_limit/MM:.2f} mm")
print(f"Uncorrected sweep, spread at 1 mm: {sweep_spread/UM:.1f} um")
print(f"Uncorrected sweep, FWHM at 1 mm: {sweep_width/UM:.1f} um")
print(f"Thermo-optic coefficient (input): {THERMO_OPTIC:.1e} 1/K")
print(f"Shift for 1 K ramp at 1 mm, simulated: {thermal_shift/UM:.3f} um")
print(f"Shift for 1 K ramp at 1 mm, estimate: {thermal_estimate/UM:.3f} um")
print(f"Propagation loss (input): {LOSS_DB_CM:.1f} dB/cm")
print(f"Round-trip loss at 1 mm: {loss_db:.2f} dB")
print(f"Laser linewidth (input): {LINEWIDTH/1e3:.0f} kHz")
print(f"Round-trip delay at 1 mm: {delay*1e12:.2f} ps")
print(f"RMS laser phase noise at 1 mm: {phase_noise:.5f} rad")
print("PASS")
```

Printed output:

```
Sweep start wavelength: 1530 nm
Sweep end wavelength: 1570 nm
Phase index (input): 2.4
Group index from finite difference: 4.2000
Optical-frequency span: 4.9922 THz
Resolution, exact band edges: 7.1491 um
Resolution, centre-wavelength form: 7.1503 um
Relative error of that form: 1.67e-04
Round-trip delay for one resolution: 200.3 fs
Wrong value without round trip: 14.30 um
Wrong value with phase index: 12.51 um
Numerical peak-to-null distances, reflector at 2 mm:
  span 40 nm, n_g 4.2: peak 2.00000 mm, null 7.148 um, formula 7.149 um
  span 20 nm, n_g 4.2: peak 2.00001 mm, null 14.303 um, formula 14.300 um
  span 80 nm, n_g 4.2: peak 2.00000 mm, null 3.573 um, formula 3.573 um
  span 40 nm, n_g 3.0: peak 2.00000 mm, null 10.008 um, formula 10.009 um
FWHM without taper: 6.333 um
FWHM without taper / resolution: 0.8859
FWHM with Hann taper: 10.299 um
Peak-to-null with Hann taper: 14.300 um
Midpoint/reflector power for two equal reflectors:
  one resolution apart, in phase: 1.6211
  one resolution apart, quadrature: 0.8106
  one resolution apart, antiphase: 0.0000
  half a resolution apart, quadrature: 1.1536
Dispersion magnitude (input): 1000 ps/(nm km)
Magnitude of beta2: 1.275 ps^2/m
  at 1 mm: dispersion spread 2.86 um, FWHM 6.35 um
  at 10 mm: dispersion spread 28.56 um, FWHM 18.80 um
Distance where spread = resolution: 2.50 mm
Uncorrected sweep, spread at 1 mm: 51.6 um
Uncorrected sweep, FWHM at 1 mm: 35.7 um
Thermo-optic coefficient (input): 2.0e-04 1/K
Shift for 1 K ramp at 1 mm, simulated: 1.869 um
Shift for 1 K ramp at 1 mm, estimate: 1.845 um
Propagation loss (input): 2.0 dB/cm
Round-trip loss at 1 mm: 0.40 dB
Laser linewidth (input): 100 kHz
Round-trip delay at 1 mm: 28.02 ps
RMS laser phase noise at 1 mm: 0.00420 rad
PASS
```
